# What field halves the permittivity of a soft-mode dielectric film?: a program that tests the result

```python
"""
Result under test: a film obeying E = a*P + b*P**3, with a = 1/(eps0*k),
has its differential permittivity (1/eps0)*dP/dE halved at the field
    E_half = (4/3) * a**1.5 / sqrt(3*b),
about 0.63 MV/cm for k = 300 and b = 8e9 V m^5/C^3.
E: field in the film, P: polarization, k: zero-field relative permittivity,
a, b: linear and cubic force coefficients. SI units inside the program.
Also tested: soft-mode hardening, series interface capacitance, and the
formulas used to size effects outside the model.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq, minimize_scalar

eps0, q, hbar = const.epsilon_0, const.e, const.hbar
kB, m0 = const.k, const.m_e
MV_CM = 1e8  # V/m in one MV/cm


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


def close(x, y, tol):
    return abs(x - y) <= tol * abs(y)


# ---- numerical road: solve the force law, then differentiate P(E) ----
def polarization(field, a, b, g=0.0):
    bound = 1.01 * abs(field) / a + 1e-12
    return brentq(lambda p: a*p + b*p**3 + g*p**5 - field,
                  -bound, bound, xtol=1e-16, rtol=1e-14)


def permittivity(field, a, b, g=0.0, vacuum=0.0):
    h = 1e4
    slope = (polarization(field + h, a, b, g)
             - polarization(field - h, a, b, g)) / (2*h)
    return slope / eps0 + vacuum


def numeric_half_field(a, b, g=0.0, vacuum=0.0):
    target = permittivity(0.0, a, b, g, vacuum) / 2
    return brentq(lambda f: permittivity(f, a, b, g, vacuum) - target,
                  1e5, 5e8)


# ---- derived formulas ----
def formula_half_field(a, b):
    return 4/3 * a**1.5 / np.sqrt(3*b)


k, b = 300.0, 8e9
a = 1 / (eps0*k)
P_half = np.sqrt(a / (3*b))
E_half = formula_half_field(a, b)
assert close(numeric_half_field(a, b), E_half, 1e-6)
assert close(polarization(E_half, a, b), P_half, 1e-9)
assert abs(E_half/MV_CM - 0.63) < 0.005

show("Zero-field relative permittivity (given)", k)
show("Cubic force coefficient b (given)", b, "V m^5/C^3")
show("Linear force coefficient a", a, "V m/C")
show("Polarization at halving", P_half*100, "uC/cm2")
show("Halving field, formula", E_half/MV_CM, "MV/cm")
show("Halving field, numerical", numeric_half_field(a, b)/MV_CM, "MV/cm")
show("Halving field, converted", E_half, "V/m")

for n in (1.25, 2.0, 3.0):
    P_n = np.sqrt((n - 1)*a / (3*b))
    E_n = a*P_n*(n + 2)/3
    assert close(permittivity(E_n, a, b), k/n, 1e-6)
    show(f"Field for permittivity {k/n:.0f}", E_n/MV_CM, "MV/cm")

# Low-field shortcut P = E/a: right for weak fields, wrong at halving
weak = 2e6
drop = k/permittivity(weak, a, b) - 1
assert close(drop, 3*b*weak**2/a**3, 0.01)
E_short = brentq(lambda f: 3*b*(f/a)**2/a - 1, 1e5, 5e8)
assert close(E_short/E_half, 0.75, 1e-9)
show("Halving field from shortcut P=E/a", E_short/MV_CM, "MV/cm")
show("True permittivity at that field", permittivity(E_short, a, b))
E_misread = numeric_half_field(a, 4*b)
assert close(E_misread, E_half/2, 1e-6)
show("Halving field if F held b*P^4", E_misread/MV_CM, "MV/cm")


# ---- soft mode: time integration of small oscillations ----
def mode_frequency(field):
    """Angular frequency in units of the zero-bias harmonic frequency."""
    rest = polarization(field, a, b) / P_half

    def motion(t, y):
        p = (rest + y[0]) * P_half
        return [y[1], (field - a*p - b*p**3) / (a*P_half)]

    def crossing(t, y):
        return y[0]
    crossing.direction = -1
    run = solve_ivp(motion, (0, 30), [1e-3, 0.0], events=crossing,
                    rtol=1e-10, atol=1e-13)
    times = run.t_events[0]
    return 2*np.pi / (times[1] - times[0])


mode_ratio = mode_frequency(E_half) / mode_frequency(0.0)
assert close(mode_ratio, np.sqrt(2), 1e-4)
mode_zero_THz = 2.7
show("Soft-mode frequency, no bias (rough)", mode_zero_THz, "THz")
show("Soft-mode frequency ratio at halving", mode_ratio, "", 5)
show("Soft-mode frequency at halving", mode_zero_THz*mode_ratio, "THz", 2)

# ---- size effect: film in series with an interface capacitance ----
C_i = 0.5  # F/m2


def film_field(voltage, thickness):
    top = 1.01*abs(voltage)/thickness + 1.0
    return brentq(lambda f: polarization(f, a, b)
                  - C_i*(voltage - f*thickness), -top, top)


def stack_capacitance(voltage, thickness):
    h = 1e-3
    charges = [polarization(film_field(v, thickness), a, b)
               for v in (voltage + h, voltage - h)]
    return (charges[0] - charges[1]) / (2*h)


show("Interface capacitance (rough)", C_i*100, "uF/cm2")
show("Length eps0*k/C_i", eps0*k/C_i*1e9, "nm")
for t_nm in (10, 30, 100):
    t = t_nm*1e-9
    r = 1 + eps0*k/(C_i*t)
    nominal = E_half*r**1.5
    half_C = stack_capacitance(0.0, t)/2
    V_num = brentq(lambda v: stack_capacitance(v, t) - half_C,
                   0.05*nominal*t, 4*nominal*t)
    assert close(V_num/t, nominal, 1e-4)
    P_stack = P_half*np.sqrt(r)
    inside = a*P_stack + b*P_stack**3
    assert close(film_field(V_num, t), inside, 1e-4)
    print(f"{t_nm} nm stack: apparent k {k/r:.0f}, V/t "
          f"{nominal/MV_CM:.3f} MV/cm, V {nominal*t:.2f} V, "
          f"film {inside/MV_CM:.3f} MV/cm")

# ---- silicon gate stack with an SiO2 interlayer ----
k_ox, ox_limit = 3.9, 10*MV_CM
E_ox = P_half/(k_ox*eps0)
P_limit = k_ox*eps0*ox_limit
k_limit = k/(1 + 3*b*P_limit**2/a)
E_limit = a*P_limit + b*P_limit**3
assert close(permittivity(E_limit, a, b), k_limit, 1e-6)
assert E_ox > ox_limit
show("SiO2 relative permittivity (rough)", k_ox)
show("SiO2 breakdown field (rough)", ox_limit/MV_CM, "MV/cm")
show("SiO2 field needed for halving", E_ox/MV_CM, "MV/cm", 3)
show("Sheet charge needed for halving", P_half/q*1e-4, "cm^-2", 3)
show("Film field at SiO2 breakdown", E_limit/MV_CM, "MV/cm", 3)
show("Film permittivity at SiO2 breakdown", k_limit, "", 3)

# ---- vacuum term and sixth-order energy term ----
E_vac = numeric_half_field(1/(eps0*(k - 1)), b, vacuum=1.0)
assert abs(E_vac/E_half - 1) < 0.02
show("Halving field with vacuum term kept", E_vac/MV_CM, "MV/cm")
g = 0.1*b/P_half**2
E_six = numeric_half_field(a, b, g)
show("P^5 force coefficient (illustrative)", g, "V m^9/C^5", 3)
show("Halving field with P^5 force", E_six/MV_CM, "MV/cm")

# ---- temperature of use, Curie-Weiss law ----
T_ref, T_hot, T_0 = 300.0, 358.15, 35.0
heat_factor = (T_hot - T_0)/(T_ref - T_0)
E_hot = E_half*heat_factor**1.5
assert close(numeric_half_field(a*heat_factor, b), E_hot, 1e-6)
show("Curie-Weiss temperature (rough)", T_0, "K")
show("Reference temperature", T_ref, "K")
show("Hot operating temperature", T_hot, "K", 5)
show("Zero-field permittivity when hot", k/heat_factor, "", 3)
show("Halving field when hot", E_hot/MV_CM, "MV/cm", 3)

# ---- substrate clamping: solve the in-plane stresses symbolically ----
s11, s12, Q, u, P, x1, x2 = sp.symbols("s11 s12 Q u P x1 x2")
stress = sp.solve([s11*x1 + s12*x2 + Q*P**2 - u,
                   s11*x2 + s12*x1 + Q*P**2 - u], [x1, x2], dict=True)[0]
elastic = (s11*(x1**2 + x2**2)/2 + s12*x1*x2).subs(stress)
extra_force = sp.diff(elastic, P)
claimed = (-4*u*Q*P + 4*Q**2*P**3)/(s11 + s12)
assert sp.simplify(extra_force - claimed) == 0
compliance, Q12, misfit = 3.5e-12 - 0.85e-12, -0.0135, 1e-3
da = -4*misfit*Q12/compliance
db = 4*Q12**2/compliance
E_clamped = formula_half_field(a + da, b + db)
assert close(numeric_half_field(a + da, b + db), E_clamped, 1e-6)
show("Compliance sum s11+s12 (rough)", compliance*1e12, "1/TPa", 3)
show("Electrostriction Q12 (rough)", Q12, "m^4/C^2", 3)
show("Tensile misfit strain (chosen)", misfit*100, "%")
show("Clamping change of a", 100*da/a, "%", 2)
show("Clamping change of b", 100*db/b, "%", 2)
show("Halving field when clamped", E_clamped/MV_CM, "MV/cm", 3)

# ---- breakdown, thermionic leakage and tunnelling in the film ----
film_limit = 1.5*MV_CM
show("Film breakdown field (rough)", film_limit/MV_CM, "MV/cm")
show("Breakdown field / halving field", film_limit/E_half, "", 2)
barrier, k_opt = 1.0, 5.5  # eV, optical relative permittivity
lowering = np.sqrt(q*E_half/(4*np.pi*eps0*k_opt))
well = minimize_scalar(
    lambda x: q/(16*np.pi*eps0*k_opt*x*1e-9) + E_half*x*1e-9,
    bounds=(0.1, 20), method="bounded", options={"xatol": 1e-8})
assert close(well.fun, lowering, 1e-6)
show("Electrode barrier (rough)", barrier, "eV")
show("Optical relative permittivity (rough)", k_opt)
show("Image-force barrier lowering", lowering, "eV", 3)
richardson = 4*np.pi*q*m0*kB**2/const.h**3
for T in (T_ref, T_hot):
    top = (barrier - lowering)*q/(kB*T)
    J = richardson*T**2*np.exp(-top)
    supply = quad(lambda x: np.log1p(np.exp(-x)), top, top + 40,
                  epsabs=0, epsrel=1e-9, limit=200)[0]
    J_num = q*m0*(kB*T)**2/(2*np.pi**2*hbar**3)*supply
    assert close(J_num, J, 1e-6)
    show(f"Thermionic leakage at {T:.0f} K", J*1e-4, "A/cm2", 2)
length = barrier/E_half
exponent = 4*np.sqrt(2*m0)*(barrier*q)**1.5/(3*hbar*q*E_half)
action = quad(lambda s: 2*length/hbar
              * np.sqrt(2*m0*barrier*q*max(0.0, 1 - s)), 0, 1)[0]
assert close(action, exponent, 1e-6)
show("Tunnelling distance at halving", length*1e9, "nm", 3)
show("Tunnelling exponent, free mass", exponent, "", 3)

print("every check passed")
```

Output:

```
Zero-field relative permittivity (given): 300
Cubic force coefficient b (given): 8e+09 V m^5/C^3
Linear force coefficient a: 3.765e+08 V m/C
Polarization at halving: 12.52 uC/cm2
Halving field, formula: 0.6287 MV/cm
Halving field, numerical: 0.6287 MV/cm
Halving field, converted: 6.287e+07 V/m
Field for permittivity 240: 0.2554 MV/cm
Field for permittivity 150: 0.6287 MV/cm
Field for permittivity 100: 1.111 MV/cm
Halving field from shortcut P=E/a: 0.4715 MV/cm
True permittivity at that field: 179.8
Halving field if F held b*P^4: 0.3143 MV/cm
Soft-mode frequency, no bias (rough): 2.7 THz
Soft-mode frequency ratio at halving: 1.4142
Soft-mode frequency at halving: 3.8 THz
Interface capacitance (rough): 50 uF/cm2
Length eps0*k/C_i: 5.313 nm
10 nm stack: apparent k 196, V/t 1.191 MV/cm, V 1.19 V, film 0.881 MV/cm
30 nm stack: apparent k 255, V/t 0.803 MV/cm, V 2.41 V, film 0.712 MV/cm
100 nm stack: apparent k 285, V/t 0.679 MV/cm, V 6.79 V, film 0.654 MV/cm
SiO2 relative permittivity (rough): 3.9
SiO2 breakdown field (rough): 10 MV/cm
SiO2 field needed for halving: 36.3 MV/cm
Sheet charge needed for halving: 7.82e+13 cm^-2
Film field at SiO2 breakdown: 0.133 MV/cm
Film permittivity at SiO2 breakdown: 279
Halving field with vacuum term kept: 0.635 MV/cm
P^5 force coefficient (illustrative): 5.1e+10 V m^9/C^5
Halving field with P^5 force: 0.5799 MV/cm
Curie-Weiss temperature (rough): 35 K
Reference temperature: 300 K
Hot operating temperature: 358.15 K
Zero-field permittivity when hot: 246
Halving field when hot: 0.847 MV/cm
Compliance sum s11+s12 (rough): 2.65 1/TPa
Electrostriction Q12 (rough): -0.0135 m^4/C^2
Tensile misfit strain (chosen): 0.1 %
Clamping change of a: 5.4 %
Clamping change of b: 3.4 %
Halving field when clamped: 0.669 MV/cm
Film breakdown field (rough): 1.5 MV/cm
Breakdown field / halving field: 2.4
Electrode barrier (rough): 1 eV
Optical relative permittivity (rough): 5.5
Image-force barrier lowering: 0.128 eV
Thermionic leakage at 300 K: 2.5e-08 A/cm2
Thermionic leakage at 358 K: 8.3e-06 A/cm2
Tunnelling distance at halving: 15.9 nm
Tunnelling exponent, free mass: 109
every check passed
```
